# Second-Order Kirzhnits Expansion of the Density Matrix in Density Gradients: verification in Python

```python
"""Second-order gradient expansion of the one-particle density matrix.

Result under test, for H = p^2/2 + v and kappa = k^2 = 2(mu - v):
gamma(r,r') = 2<r|theta(mu-H)|r'> expanded in gradients of kappa at r,
and the same matrix written with the density n and its gradients.
s = r - r', z = k s; spin is summed. Atomic units inside, eV and
angstrom in the output. The reference is a gas in v0 cos(2 pi x/L),
solved by diagonalization in x, with transverse momenta integrated.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.special import j1 as bessel_j1, spherical_jn

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
MU = 10.0 / HARTREE
V0 = 2.0 / HARTREE
POINTS = 80


# ---------- reference: Bloch states of the modulated gas ----------
def bloch_states(length):
    q = 2 * np.pi / length
    m = int(1.5 * np.sqrt(2 * MU) / q) + 16
    g = q * np.arange(-m, m + 1)
    coupling = 0.5 * V0 * (np.eye(len(g), k=1) + np.eye(len(g), k=-1))

    def matrix(k):
        return np.diag(0.5 * (k + g) ** 2) + coupling

    edges = [0.0, q / 2]
    counts = [int(np.sum(np.linalg.eigvalsh(matrix(k)) < MU))
              for k in edges]
    if counts[0] != counts[1]:
        band = min(counts)
        crossing = brentq(
            lambda k: np.linalg.eigvalsh(matrix(k))[band] - MU,
            0.0, q / 2, xtol=1e-15)
        edges.insert(1, crossing)
    nodes, weights = np.polynomial.legendre.leggauss(24)
    states = []
    for a, b in zip(edges[:-1], edges[1:]):
        for node, weight in zip(nodes, weights):
            k = 0.5 * (a + b) + 0.5 * (b - a) * node
            energy, vectors = np.linalg.eigh(matrix(k))
            occupied = energy < MU
            p2 = 2 * (MU - energy[occupied])
            states.append((0.5 * (b - a) * weight, k + g, p2,
                           vectors[:, occupied]))
    return states


def reference_gamma(states, x, sx, sy):
    total = np.zeros_like(x)
    for weight, kg, p2, c in states:
        left = np.exp(1j * np.outer(x, kg)) @ c
        right = np.exp(1j * np.outer(x - sx, kg)) @ c
        if sy == 0:
            transverse = p2 / (4 * np.pi)
        else:
            p = np.sqrt(p2)
            transverse = p * bessel_j1(p * sy) / (2 * np.pi * sy)
        total += weight * ((left * right.conj()).real @ transverse)
    return 2 / np.pi * total


def reference_tau(states, x):
    total = np.zeros_like(x)
    for weight, kg, p2, c in states:
        wave = np.exp(1j * np.outer(x, kg))
        phi, slope = wave @ c, wave @ (kg[:, None] * c)
        total += weight * 0.5 * (
            np.abs(slope) ** 2 @ (p2 / (4 * np.pi))
            + np.abs(phi) ** 2 @ (p2 ** 2 / (8 * np.pi)))
    return 2 / np.pi * total


# ---------- derived formulas, gradients along x ----------
def gamma_from_momentum(kappa, d1, d2, sx, sy):
    k = np.sqrt(kappa)
    z = k * max(np.hypot(sx, sy), 1e-6)
    j0 = np.sin(z) / z
    zeroth = k ** 3 * spherical_jn(1, z) / z
    first = -sx * d1 * k * j0 / 4
    second = (sx ** 2 * d2 * k * j0 / 12
              + (sx * d1) ** 2 * np.cos(z) / (32 * k)
              + d2 * np.cos(z) / (24 * k)
              - d1 ** 2 * (np.cos(z) + z * np.sin(z)) / (96 * k ** 3))
    return [part / np.pi ** 2 for part in (zeroth, first, second)]


def gamma_from_density(n, d1, d2, sx, sy):
    kf = np.cbrt(3 * np.pi ** 2 * n)
    z = kf * max(np.hypot(sx, sy), 1e-6)
    j0, cz, sz = np.sin(z) / z, np.cos(z), np.sin(z)
    zeroth = 3 * n * spherical_jn(1, z) / z
    first = -0.5 * j0 * sx * d1
    second = (j0 * sx ** 2 * d2 / 6
              + (sx * d1) ** 2 / n * (cz / 24 - j0 / 18)
              + d2 * (cz - j0) / (12 * kf ** 2)
              + d1 ** 2 / (n * kf ** 2)
              * ((j0 - cz) / 24 - z * sz / 72))
    return [zeroth, first, second]


def periodic_derivatives(values, length):
    q = 2 * np.pi * np.fft.fftfreq(len(values), length / len(values))
    f = np.fft.fft(values)
    return np.fft.ifft(1j * q * f).real, np.fft.ifft(-q ** 2 * f).real


def largest(values):
    return float(np.max(np.abs(values)))


# ---------- test of the exponential expansion: oscillator kernel ------
def oscillator_error(eps):
    t, s, omega, x = 0.6, 0.8, 1.1 * eps, 0.7 / eps
    xp = x - s
    sh, ch = np.sinh(2 * omega * t), np.cosh(2 * omega * t)
    exact = np.sqrt(omega / (2 * np.pi * sh)) * np.exp(
        -omega * ((x * x + xp * xp) * ch - 2 * x * xp) / (2 * sh))
    kappa, d1, d2 = -(omega * x) ** 2, -2 * omega ** 2 * x, -2 * omega ** 2
    q = np.linspace(-14, 14, 4001)
    w = (1 + 1j * t ** 2 * q * d1
         - 2 / 3 * t ** 3 * q ** 2 * d2 - t ** 4 * (q * d1) ** 2 / 2
         + t ** 2 * d2 / 2 + t ** 3 * d1 ** 2 / 3)
    integrand = np.exp(1j * q * s + t * (kappa - q ** 2)) * w
    series = np.sum(integrand).real * (q[1] - q[0]) / (2 * np.pi)
    return abs(series - exact)


kernel_ratio = oscillator_error(0.1) / oscillator_error(0.05)
assert 6 < kernel_ratio < 10, kernel_ratio

# ---------- compare at three modulation lengths ----------
SHIFTS = [(1.0, 0.0), (0.0, 2.0), (1.0, 0.5)]
FAR = (6.0, 0.0)
data = {}
for length_angstrom in (10.0, 20.0, 40.0):
    length = length_angstrom / BOHR
    q = 2 * np.pi / length
    x = length * np.arange(POINTS) / POINTS
    kappa = 2 * (MU - V0 * np.cos(q * x))
    dk1 = 2 * V0 * q * np.sin(q * x)
    dk2 = 2 * V0 * q ** 2 * np.cos(q * x)
    states = bloch_states(length)
    n = reference_gamma(states, x, 0.0, 0.0)
    dn1, dn2 = periodic_derivatives(n, length)
    kf2 = np.cbrt(3 * np.pi ** 2 * n) ** 2
    tau_tf = 0.3 * kf2 * n
    row = {
        "x": x, "kappa": kappa, "n": n, "kf2": kf2,
        "n_parts": gamma_from_momentum(kappa, dk1, dk2, 0.0, 0.0),
        "kappa2": kf2 - dn2 / (18 * n) + dn1 ** 2 / (36 * n ** 2),
        "tau": reference_tau(states, x), "tau_tf": tau_tf,
        "tau2": tau_tf + dn1 ** 2 / (72 * n) + dn2 / 6,
        "gamma": {}}
    for shift in SHIFTS + [FAR]:
        sx, sy = shift[0] / BOHR, shift[1] / BOHR
        row["gamma"][shift] = (
            reference_gamma(states, x, sx, sy),
            gamma_from_momentum(kappa, dk1, dk2, sx, sy),
            gamma_from_density(n, dn1, dn2, sx, sy))
    row["errors"] = {
        "density": largest(sum(row["n_parts"]) - n),
        "potential": largest(row["kappa2"] - kappa),
        "tau": largest(row["tau2"] - row["tau"])}
    for shift in SHIFTS + [FAR]:
        ref, from_k, from_n = row["gamma"][shift]
        row["errors"][("k", shift)] = largest(sum(from_k) - ref)
        row["errors"][("n", shift)] = largest(sum(from_n) - ref)
    data[length_angstrom] = row

# A second-order error scales as L^-2, so a wrong second-order term pulls
# the ratio on doubling L towards 4. At these shifts cos z is small along x,
# so the terms in cos(z) (s.grad)^2 are constrained only weakly: leaving one
# out lowers the ratio from 8 only to between about 5 and 7.
ratios = {key: data[20.0]["errors"][key] / data[40.0]["errors"][key]
          for key in data[20.0]["errors"] if key[1] != FAR}
for key, ratio in ratios.items():
    fourth_order = isinstance(key, str) or key[1][0] == 0
    low, high = (12, 20) if fourth_order else (6.5, 10)
    assert low < ratio < high, (key, ratio)

ex = data[10.0]
err = ex["errors"]
density_error0 = largest(ex["n_parts"][0] - ex["n"])
potential_error0 = largest(ex["kf2"] - ex["kappa"])
tau_error0 = largest(ex["tau_tf"] - ex["tau"])
assert err["density"] < 0.3 * density_error0
assert err["potential"] < 0.3 * potential_error0
assert err["tau"] < 0.3 * tau_error0
for shift in SHIFTS:
    ref, from_k, from_n = ex["gamma"][shift]
    assert err[("k", shift)] < largest(from_k[0] - ref)
    assert err[("n", shift)] < largest(from_n[0] - ref)
assert err[("k", FAR)] > 5 * err[("k", SHIFTS[0])]
assert err[("n", FAR)] > 5 * err[("n", SHIFTS[0])]

# ---------- worked example ----------
i = 12
DENS = BOHR ** -3
TAU = HARTREE / BOHR ** 3
print(f"chemical potential {MU * HARTREE:.3f} eV")
print(f"potential amplitude {V0 * HARTREE:.3f} eV")
print(f"example period {10.0:.1f} angstrom")
print(f"example position x {ex['x'][i] * BOHR:.3f} angstrom")
v_here = MU - ex["kappa"][i] / 2
print(f"potential at x {v_here * HARTREE:.5f} eV")
print(f"local momentum k {np.sqrt(ex['kappa'][i]) / BOHR:.5f} 1/angstrom")
print(f"k_F from density {np.sqrt(ex['kf2'][i]) / BOHR:.5f} 1/angstrom")
print("Density at x, 1/angstrom^3")
print(f"  zeroth order {ex['n_parts'][0][i] * DENS:.7f}")
print(f"  second-order term {ex['n_parts'][2][i] * DENS:.7f}")
print(f"  through second order {sum(ex['n_parts'])[i] * DENS:.7f}")
print(f"  diagonalization {ex['n'][i] * DENS:.7f}")
print(f"  diagonalization, atomic units {ex['n'][i]:.7f} 1/bohr^3")
print("Potential recovered from density at x, eV")
print(f"  zeroth order {(MU - ex['kf2'][i] / 2) * HARTREE:.5f}")
print(f"  second order {(MU - ex['kappa2'][i] / 2) * HARTREE:.5f}")
print("Kinetic energy density tau at x, eV/angstrom^3")
print(f"  zeroth order {ex['tau_tf'][i] * TAU:.6f}")
print(f"  second order {ex['tau2'][i] * TAU:.6f}")
print(f"  diagonalization {ex['tau'][i] * TAU:.6f}")
print("gamma at x, 1/angstrom^3; shift (s_x, s_y) in angstrom")
for shift in SHIFTS:
    ref, from_k, from_n = ex["gamma"][shift]
    print(f"  shift {shift}: diagonalization {ref[i] * DENS:.7f}")
    for name, parts in (("k form", from_k), ("n form", from_n)):
        p = [part[i] * DENS for part in parts]
        print(f"    {name}: orders 0,1,2 = {p[0]:.7f}, {p[1]:.7f},"
              f" {p[2]:.7f}; sum {sum(p):.7f}")
print("Largest error over one period, L = 10 angstrom")
print(f"  density, order 0 and 2: {density_error0 * DENS:.2e},"
      f" {err['density'] * DENS:.2e} 1/angstrom^3")
print(f"  potential, order 0 and 2: {potential_error0 / 2 * HARTREE:.2e},"
      f" {err['potential'] / 2 * HARTREE:.2e} eV")
print(f"  tau, order 0 and 2: {tau_error0 * TAU:.2e},"
      f" {err['tau'] * TAU:.2e} eV/angstrom^3")
for shift in (SHIFTS[0], FAR):
    print(f"  gamma, shift {shift}, k and n form:"
          f" {err[('k', shift)] * DENS:.2e},"
          f" {err[('n', shift)] * DENS:.2e} 1/angstrom^3")
print("Error ratio, L = 20 over L = 40 angstrom (no unit)")
for name in ("density", "potential", "tau"):
    print(f"  {name}: {ratios[name]:.2f}")
for shift in SHIFTS:
    print(f"  gamma, shift {shift}, k and n form:"
          f" {ratios[('k', shift)]:.2f}, {ratios[('n', shift)]:.2f}")
print(f"Oscillator kernel error ratio, gradient halved: {kernel_ratio:.2f}")
print("OK")
```

Printed output:

```
chemical potential 10.000 eV
potential amplitude 2.000 eV
example period 10.0 angstrom
example position x 1.500 angstrom
potential at x 1.17557 eV
local momentum k 1.52189 1/angstrom
k_F from density 1.52323 1/angstrom
Density at x, 1/angstrom^3
  zeroth order 0.1190487
  second-order term 0.0003166
  through second order 0.1193653
  diagonalization 0.1193656
  diagonalization, atomic units 0.0176882 1/bohr^3
Potential recovered from density at x, eV
  zeroth order 1.15991
  second order 1.17548
Kinetic energy density tau at x, eV/angstrom^3
  zeroth order 0.633121
  second order 0.646813
  diagonalization 0.646811
gamma at x, 1/angstrom^3; shift (s_x, s_y) in angstrom
  shift (1.0, 0.0): diagonalization 0.0881704
    k form: orders 0,1,2 = 0.0936609, -0.0067510, 0.0010176; sum 0.0879276
    n form: orders 0,1,2 = 0.0938689, -0.0066362, 0.0008057; sum 0.0880384
  shift (0.0, 2.0): diagonalization 0.0392730
    k form: orders 0,1,2 = 0.0396025, -0.0000000, -0.0003214; sum 0.0392811
    n form: orders 0,1,2 = 0.0396125, -0.0000000, -0.0003296; sum 0.0392828
  shift (1.0, 0.5): diagonalization 0.0829896
    k form: orders 0,1,2 = 0.0879610, -0.0059939, 0.0008155; sum 0.0827826
    n form: orders 0,1,2 = 0.0881456, -0.0058904, 0.0006285; sum 0.0828836
Largest error over one period, L = 10 angstrom
  density, order 0 and 2: 6.14e-04, 9.95e-06 1/angstrom^3
  potential, order 0 and 2: 3.18e-02, 1.31e-03 eV
  tau, order 0 and 2: 2.34e-02, 9.78e-05 eV/angstrom^3
  gamma, shift (1.0, 0.0), k and n form: 2.79e-04, 1.65e-04 1/angstrom^3
  gamma, shift (6.0, 0.0), k and n form: 9.05e-03, 8.90e-03 1/angstrom^3
Error ratio, L = 20 over L = 40 angstrom (no unit)
  density: 16.29
  potential: 16.17
  tau: 16.19
  gamma, shift (1.0, 0.0), k and n form: 8.01, 7.99
  gamma, shift (0.0, 2.0), k and n form: 16.07, 16.06
  gamma, shift (1.0, 0.5), k and n form: 8.02, 8.00
Oscillator kernel error ratio, gradient halved: 7.97
OK
```
